**Illuminated volume and diffracted power of a thin film at grazing incidence**

At a fixed scattering angle $2\theta$, the illuminated volume grows by $G=\sin\theta/\sin\alpha$ when the incidence angle changes from $\theta$ to $\alpha$ and the footprint stays on the film. The program counts film cells inside the tilted beam and asserts that their volumes agree with this formula, both ratios and separate values, and with the spill-off formula for an overfilling beam. It also compares the absorption factor and its thick-layer limit with numerical quadrature, and the approximate internal angle with Snell's law. A numerical wave-equation solution must agree within 2% with the estimate that combines absorption and refraction. Vector calculations check the tilt of the scattering vector and the width of the exit beam. For $2\theta=40^\circ$ and $\alpha=1^\circ$, the output gives a volume gain of 19.6 without spill-off and 6.84 for a 0.50 mm beam on a 10 mm film. For the 10 nm HfO$_2$ example with random grains and full detection, the calculated power gain is 20.6 with the rough material values used. This figure leaves out the shift of the diffraction peak by refraction, which lowers the gain slightly if the detector stays at the peak position of the symmetric setting.

## Check in Python

```python
# Result under test: at fixed detector angle 2*theta, the illuminated volume of
# a thin film grows by G = sin(theta)/sin(alpha) when the incidence angle goes
# from theta to alpha, provided that the beam footprint stays on the film.
# Symbols: h beam height, w beam width, t film thickness, L film length,
# beta = 2*theta - alpha exit angle, mu linear attenuation coefficient,
# delta = 1 - Re(refractive index). Angles are measured from the surface.
# Diffracted power follows volume only for random grains and full detection;
# absorption, refraction, texture and angular errors are sized separately.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq

two_theta = np.radians(40.0)
theta = two_theta / 2
alpha = np.radians(1.0)
beta = two_theta - alpha
t_nm = 10.0
L_mm = 10.0
w_mm = 5.0
h_mm = 0.1
h_wide_mm = 0.5
wavelength_nm = 0.154
mu_per_nm = 1.3e-4          # rough value for HfO2 at this wavelength
density_film = 9.7          # g/cm3, rough
molar_mass_film = 178.49 + 2 * 15.999
electrons_film = 72 + 2 * 8
resonance_loss = 6.0        # electrons, rough
density_sub = 2.3           # g/cm3, generic light substrate
electrons_per_gram_mole_sub = 0.5


def lit_volume(angle, height_mm):
    """Count film cells that lie inside the tilted beam; result in mm3."""
    nx, nz = 400000, 4
    x = (np.arange(nx) + 0.5) * L_mm / nx - L_mm / 2
    depth = (np.arange(nz) + 0.5) * t_nm * 1e-6 / nz
    count = 0
    for z in depth:
        distance = x * np.sin(angle) - z * np.cos(angle)
        count += np.count_nonzero(np.abs(distance) <= height_mm / 2)
    return count * (L_mm / nx) * (t_nm * 1e-6 / nz) * w_mm


# Volume and gain without spill-off
gain = np.sin(theta) / np.sin(alpha)
foot_sym = h_mm / np.sin(theta)
foot_graz = h_mm / np.sin(alpha)
vol_sym = lit_volume(theta, h_mm)
vol_graz = lit_volume(alpha, h_mm)
# Tolerance: one cell at each end of the shorter footprint
assert abs(vol_sym / (w_mm * foot_sym * t_nm * 1e-6) - 1) < 5e-4
assert abs(vol_graz / (w_mm * foot_graz * t_nm * 1e-6) - 1) < 5e-4
assert abs(vol_graz / vol_sym / gain - 1) < 5e-4
assert 19 < vol_graz / vol_sym < 21

# Overfilled film
h_limit = L_mm * np.sin(alpha)
gain_spill = L_mm * np.sin(theta) / h_wide_mm
counted_spill = lit_volume(alpha, h_wide_mm) / lit_volume(theta, h_wide_mm)
assert abs(counted_spill / gain_spill - 1) < 5e-4


# Absorption on the way in and out
def path_factor(angle):
    return 1 / np.sin(angle) + 1 / np.sin(two_theta - angle)


def mean_survival(x):
    return -np.expm1(-x) / x


def power_by_quadrature(angle, thickness):
    def weight(z):
        path = z / np.sin(angle) + z / np.sin(two_theta - angle)
        return np.exp(-mu_per_nm * path) / np.sin(angle)
    return quad(weight, 0, thickness, epsabs=0, epsrel=1e-9, limit=200)[0]


def absorption_ratio(thickness):
    return (mean_survival(mu_per_nm * thickness * path_factor(alpha))
            / mean_survival(mu_per_nm * thickness * path_factor(theta)))


for thickness in (t_nm, 300.0):
    direct = (power_by_quadrature(alpha, thickness)
              / power_by_quadrature(theta, thickness))
    assert abs(direct / (gain * absorption_ratio(thickness)) - 1) < 1e-7
thick = 40 / (mu_per_nm * path_factor(theta))
gain_thick = 2 * np.sin(beta) / (np.sin(alpha) + np.sin(beta))
direct_thick = power_by_quadrature(alpha, thick) / power_by_quadrature(theta, thick)
assert abs(direct_thick / gain_thick - 1) < 1e-6
t_tenth = brentq(lambda s: absorption_ratio(s) - 0.9, 1.0, 1000.0)


# Refraction
def delta_from(density, electrons_per_gram_mole):
    n_e = density * 1e6 * const.N_A * electrons_per_gram_mole
    r_e = const.physical_constants["classical electron radius"][0]
    return r_e * (wavelength_nm * 1e-9) ** 2 * n_e / (2 * np.pi)


delta_film = delta_from(density_film,
                        (electrons_film - resonance_loss) / molar_mass_film)
delta_full = delta_from(density_film, electrons_film / molar_mass_film)
delta_sub = delta_from(density_sub, electrons_per_gram_mole_sub)
critical = np.sqrt(2 * delta_film)
sin_inside = np.sqrt(np.sin(alpha) ** 2 - 2 * delta_film)
snell_angle = np.arccos(np.cos(alpha) / (1 - delta_film))
assert abs(np.arcsin(sin_inside) / snell_angle - 1) < 1e-3


def wave_signal(angle, delta):
    """Solve the wave equation in film plus substrate; power per unit beam."""
    k = 2 * np.pi / wavelength_nm
    q_air = k * np.sin(angle)
    q_sub = k * np.sqrt(np.sin(angle) ** 2 - 2 * delta_sub)
    q2_film = k**2 * (np.sin(angle) ** 2 - 2 * delta) + 1j * k * mu_per_nm
    depth = np.linspace(t_nm, 0, 4001)
    sol = solve_ivp(lambda z, y: np.array([y[1], -q2_film * y[0]]),
                    (t_nm, 0), np.array([1.0 + 0j, 1j * q_sub]),
                    method="DOP853", t_eval=depth, rtol=1e-9, atol=1e-10)
    assert sol.success
    incident = (sol.y[0, -1] + sol.y[1, -1] / (1j * q_air)) / 2
    intensity = np.abs(sol.y[0] / incident) ** 2
    escape = np.exp(-mu_per_nm * depth / np.sin(two_theta - angle))
    return trapezoid(intensity * escape, -depth) / t_nm / np.sin(angle)


entry_factor = (2 * np.sin(alpha) / (np.sin(alpha) + sin_inside)) ** 2
inside_path = 1 / sin_inside + 1 / np.sin(beta)
gain_estimate = (gain * entry_factor
                 * mean_survival(mu_per_nm * t_nm * inside_path)
                 / mean_survival(mu_per_nm * t_nm * path_factor(theta)))
gain_wave = wave_signal(alpha, delta_film) / wave_signal(theta, delta_film)
gain_wave_full = wave_signal(alpha, delta_full) / wave_signal(theta, delta_full)
# Tolerance: the estimate omits the weak reflection from the substrate
assert abs(gain_estimate / gain_wave - 1) < 0.02

# Orientation of the scattering vector and width of the exit beam
k_in = np.array([np.cos(alpha), -np.sin(alpha)])
k_out = np.array([np.cos(beta), np.sin(beta)])
q_vec = k_out - k_in
tilt = np.arctan2(abs(q_vec[0]), q_vec[1])
assert abs(tilt - (theta - alpha)) < 1e-12
foot_vector = np.array([foot_graz, 0.0])
exit_width = abs(foot_vector[0] * k_out[1] - foot_vector[1] * k_out[0])
assert abs(exit_width / (h_mm * np.sin(beta) / np.sin(alpha)) - 1) < 1e-12
texture_fwhm_deg = 30.0
texture_factor = np.exp(-4 * np.log(2) * (np.degrees(tilt) / texture_fwhm_deg) ** 2)

# Angular errors
offset = np.radians(0.1)
gain_low = np.sin(theta) / np.sin(alpha - offset)
gain_high = np.sin(theta) / np.sin(alpha + offset)
half_div = np.radians(0.05)
mean_inverse = quad(lambda a: 1 / np.sin(a), alpha - half_div,
                    alpha + half_div)[0] / (2 * half_div)
divergence_change = mean_inverse * np.sin(alpha) - 1

print(f"two-theta = {np.degrees(two_theta):.1f} deg")
print(f"symmetric incidence = {np.degrees(theta):.1f} deg")
print(f"grazing incidence = {np.degrees(alpha):.1f} deg")
print(f"grazing exit angle = {np.degrees(beta):.1f} deg")
print(f"sin(symmetric angle) = {np.sin(theta):.5f} (no unit)")
print(f"sin(grazing angle) = {np.sin(alpha):.6f} (no unit)")
print(f"volume gain, formula = {gain:.3f} (no unit)")
print(f"volume gain, cell count = {vol_graz / vol_sym:.3f} (no unit)")
print(f"small-angle volume gain = {np.sin(theta) / alpha:.3f} (no unit)")
print(f"film thickness = {t_nm:.1f} nm")
print(f"film length = {L_mm:.1f} mm")
print(f"beam height = {h_mm:.2f} mm")
print(f"beam width = {w_mm:.1f} mm")
print(f"symmetric footprint = {foot_sym:.4f} mm")
print(f"grazing footprint = {foot_graz:.3f} mm")
print(f"symmetric lit volume = {vol_sym:.4e} mm3")
print(f"grazing lit volume = {vol_graz:.4e} mm3")
print(f"symmetric ray path in film = {t_nm / np.sin(theta):.2f} nm")
print(f"grazing ray path in film = {t_nm / np.sin(alpha):.1f} nm")
print(f"largest beam height without spill = {h_limit:.4f} mm")
print(f"overfilling beam height = {h_wide_mm:.2f} mm")
print(f"its grazing footprint = {h_wide_mm / np.sin(alpha):.2f} mm")
print(f"volume gain with spill = {gain_spill:.3f} (no unit)")
print(f"wavelength = {wavelength_nm:.3f} nm")
print(f"rough attenuation coefficient = {mu_per_nm:.2e} 1/nm")
print(f"symmetric absorption exponent = {mu_per_nm*t_nm*path_factor(theta):.5f}")
print(f"grazing absorption exponent = {mu_per_nm*t_nm*path_factor(alpha):.5f}")
print(f"absorption factor on gain = {absorption_ratio(t_nm):.4f} (no unit)")
print(f"power gain with absorption = {gain * absorption_ratio(t_nm):.3f} (no unit)")
print(f"thickness for 10 percent loss of gain = {t_tenth:.1f} nm")
print(f"thick-layer power gain = {gain_thick:.3f} (no unit)")
print(f"volume gain / thick-layer gain = {gain / gain_thick:.2f} (no unit)")
print(f"rough film density = {density_film:.1f} g/cm3")
print(f"electrons per HfO2 unit = {electrons_film:d}")
print(f"rough resonance reduction = {resonance_loss:.1f} electrons")
print(f"film delta = {delta_film:.3e} (no unit)")
print(f"critical angle = {np.degrees(critical):.3f} deg")
print(f"internal grazing angle = {np.degrees(np.arcsin(sin_inside)):.3f} deg")
print(f"refraction entry factor = {entry_factor:.4f} (no unit)")
print(f"power gain, refraction estimate = {gain_estimate:.2f} (no unit)")
print(f"power gain, wave equation = {gain_wave:.2f} (no unit)")
print(f"same without resonance reduction = {gain_wave_full:.2f} (no unit)")
print(f"substrate density = {density_sub:.1f} g/cm3")
print(f"substrate delta = {delta_sub:.3e} (no unit)")
print(f"scattering-vector tilt = {np.degrees(tilt):.1f} deg")
print(f"grazing exit-beam width = {exit_width:.3f} mm")
print(f"fibre-texture full width at half maximum = {texture_fwhm_deg:.1f} deg")
print(f"texture factor at this tilt = {texture_factor:.4f} (no unit)")
print(f"volume gain times texture factor = {gain * texture_factor:.2f} (no unit)")
print(f"incidence offset = {np.degrees(offset):.2f} deg")
print(f"volume gain at lower incidence = {gain_low:.2f} (no unit)")
print(f"volume gain at higher incidence = {gain_high:.2f} (no unit)")
print(f"full beam divergence = {np.degrees(2 * half_div):.2f} deg")
print(f"divergence change of grazing volume = {100*divergence_change:.3f} percent")
print("all good")
```

Running it gives:

```
two-theta = 40.0 deg
symmetric incidence = 20.0 deg
grazing incidence = 1.0 deg
grazing exit angle = 39.0 deg
sin(symmetric angle) = 0.34202 (no unit)
sin(grazing angle) = 0.017452 (no unit)
volume gain, formula = 19.597 (no unit)
volume gain, cell count = 19.597 (no unit)
small-angle volume gain = 19.596 (no unit)
film thickness = 10.0 nm
film length = 10.0 mm
beam height = 0.10 mm
beam width = 5.0 mm
symmetric footprint = 0.2924 mm
grazing footprint = 5.730 mm
symmetric lit volume = 1.4619e-05 mm3
grazing lit volume = 2.8649e-04 mm3
symmetric ray path in film = 29.24 nm
grazing ray path in film = 573.0 nm
largest beam height without spill = 0.1745 mm
overfilling beam height = 0.50 mm
its grazing footprint = 28.65 mm
volume gain with spill = 6.840 (no unit)
wavelength = 0.154 nm
rough attenuation coefficient = 1.30e-04 1/nm
symmetric absorption exponent = 0.00760
grazing absorption exponent = 0.07655
absorption factor on gain = 0.9663 (no unit)
power gain with absorption = 18.938 (no unit)
thickness for 10 percent loss of gain = 31.2 nm
thick-layer power gain = 1.946 (no unit)
volume gain / thick-layer gain = 10.07 (no unit)
rough film density = 9.7 g/cm3
electrons per HfO2 unit = 88
rough resonance reduction = 6.0 electrons
film delta = 2.420e-05 (no unit)
critical angle = 0.399 deg
internal grazing angle = 0.917 deg
refraction entry factor = 1.0884 (no unit)
power gain, refraction estimate = 20.54 (no unit)
power gain, wave equation = 20.56 (no unit)
same without resonance reduction = 20.71 (no unit)
substrate density = 2.3 g/cm3
substrate delta = 7.366e-06 (no unit)
scattering-vector tilt = 19.0 deg
grazing exit-beam width = 3.606 mm
fibre-texture full width at half maximum = 30.0 deg
texture factor at this tilt = 0.3289 (no unit)
volume gain times texture factor = 6.44 (no unit)
incidence offset = 0.10 deg
volume gain at lower incidence = 21.77 (no unit)
volume gain at higher incidence = 17.82 (no unit)
full beam divergence = 0.10 deg
divergence change of grazing volume = 0.083 percent
all good
```
